**Mass independence of the superconducting coupling lambda**

In a harmonic, adiabatic crystal, lambda = N(0)⟨⟨I†Φ⁻¹I⟩⟩ = N(0)⟨I²⟩/(M⟨ω²⟩), where N(0) is the density of states per spin and atom, I the gradient matrix element, Φ the force-constant matrix, M the ionic mass and ⟨ω²⟩ the coupling-weighted mean square frequency. The program treats an fcc model with springs and one s band. It asserts that the formulas for I and Φ agree with finite differences on a 64-atom periodic crystal, and that N(0) and the Hopfield parameter agree with a count of states on a mesh. It diagonalizes the phonons separately for 204, 208 and 816 u and asserts that lambda from the spectral function equals the static form each time; the output shows 1.107187 for all three. Further assertions cover a crystal with randomly mixed masses, the unchanged height and shrinking area of the spectral function, and the cancellation in a numerically solved harmonic oscillator. For a single atom moving on a line among fixed neighbours, Morse bonds make the cancellation fail slightly: its compliance rises by 0.0014 % from 204 to 208 u. This is not the change of lambda in an anharmonic crystal: motion in all three directions makes the rise in compliance larger, and the mass dependence of the zero-point expansion, which the program leaves out, changes lambda by more and in the opposite direction. The parameters are round values in the rough regime of lead, and lambda is a model value, not a prediction for that metal.

## Numerical check

```python
# Result under test: the superconducting coupling
#   lambda = 2 * integral of alpha2F(w)/w dw = N0 * <<I^+ Phi^-1 I>>
#          = N0 <I^2> / (M <w^2>)
# does not depend on the ionic mass M in a harmonic, adiabatic crystal.
# N0: states per eV, spin and atom at the Fermi energy; I: gradient matrix
# element (eV/nm); Phi: force-constant matrix (eV/nm^2); w: phonon frequency;
# <w^2>: average weighted with alpha2F/w; << >>: double Fermi-surface average.
# Model: fcc crystal, nearest-neighbour springs, one s band whose hopping
# decays exponentially with bond length. Energies in eV, lengths in nm.
import numpy as np
from scipy import constants as const

HBAR2_PER_U = const.hbar**2 / const.atomic_mass / const.e * 1e18  # eV nm^2

lattice = 0.495        # cubic lattice constant, nm
spring = 50.0          # spring constant, eV/nm^2
hopping = 0.8          # eV
decay = 0.08           # decay length of the hopping, nm
fermi = -2.0 * hopping  # Fermi energy from the site energy, eV
light, heavy = 204.0, 208.0   # ionic masses, u
morse_range = 12.0     # Morse exponent for the anharmonic estimate, 1/nm

primitive = lattice / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
half_int = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1],
                     [1, -1, 0], [1, 0, -1], [0, 1, -1]])
half = half_int @ primitive              # one of each +/- neighbour pair
bond = np.linalg.norm(half[0])
cell_volume = lattice**3 / 4
unit_half = half / bond
dyads = np.einsum('na,nb->nab', unit_half, unit_half)


def band(k):
    return -2 * hopping * np.cos(k @ half.T).sum(axis=-1)


def band_gradient(k):
    return 2 * hopping * np.sin(k @ half.T) @ half


def force_matrix(q):
    factors = 2 * spring * (1 - np.cos(q @ half.T))
    return (factors @ dyads.reshape(6, 9)).reshape(q.shape[:-1] + (3, 3))


def fermi_surface(energy, n, shift):
    """Points, gradients and density-of-states weights on a closed surface."""
    z, wz = np.polynomial.legendre.leggauss(n)
    phi = (np.arange(2 * n) + shift) * np.pi / n
    zz, pp = np.meshgrid(z, phi, indexing='ij')
    s = np.sqrt(1 - zz**2)
    direction = np.stack([s * np.cos(pp), s * np.sin(pp), zz], -1).reshape(-1, 3)
    solid_angle = np.repeat(wz * np.pi / n, 2 * n)
    low = np.full(len(direction), 1.5 * 2 / lattice)
    high = np.full(len(direction), 2.2 * 2 / lattice)
    assert np.all(band(direction * low[:, None]) < energy)
    assert np.all(band(direction * high[:, None]) > energy)
    for _ in range(55):
        middle = (low + high) / 2
        below = band(direction * middle[:, None]) < energy
        low = np.where(below, middle, low)
        high = np.where(below, high, middle)
    radius = (low + high) / 2
    k = direction * radius[:, None]
    grad = band_gradient(k)
    slope = np.sum(grad * direction, axis=1)
    weight = solid_angle * radius**2 / slope * cell_volume / (2 * np.pi)**3
    return k, grad, weight


def scattering_pairs(n, final_energy):
    k1, v1, w1 = fermi_surface(fermi, n, 0.0)
    k2, v2, w2 = fermi_surface(final_energy, n, 0.5)
    q = (k2[None] - k1[:, None]).reshape(-1, 3)
    # the common factor i of the matrix element drops out of all squares
    element = (v2[None] - v1[:, None]).reshape(-1, 3) / (decay * bond)
    pair_weight = np.outer(w1, w2).ravel() / w1.sum()
    return w1.sum(), pair_weight, element, force_matrix(q)


def static_lambda(n, final_energy):
    _, weight, element, phi = scattering_pairs(n, final_energy)
    response = np.linalg.solve(phi, element[..., None])[..., 0]
    return np.sum(weight * np.sum(element * response, axis=1))


# ---- real-space crystal of 64 atoms: matrix element and force constants ----
size = 4
cells = np.array(list(np.ndindex(size, size, size)))
sites = cells @ primitive
all_int = np.vstack([half_int, -half_int])
all_bonds = all_int @ primitive
moved = (cells[:, None] + all_int[None]) % size
neighbour = moved @ np.array([size**2, size, 1])
n_sites = len(sites)


def bond_vectors(u):
    return all_bonds[None] + u[neighbour] - u[:, None]


def hamiltonian(u):
    length = np.linalg.norm(bond_vectors(u), axis=-1)
    h = np.zeros((n_sites, n_sites))
    source = np.repeat(np.arange(n_sites), 12)
    np.add.at(h, (neighbour.ravel(), source),
              -hopping * np.exp(-(length.ravel() - bond) / decay))
    return h


def forces(u):
    b = bond_vectors(u)
    length = np.linalg.norm(b, axis=-1, keepdims=True)
    return np.sum(spring * (length - bond) * b / length, axis=1)


k_start = np.linalg.solve(primitive, 2 * np.pi * np.array([0, 1, 0]) / size)
k_end = np.linalg.solve(primitive, 2 * np.pi * np.array([1, 1, 3]) / size)
q_test = k_end - k_start
polar = np.array([0.3, 0.5, 0.8])
step = 1e-5
wave_start = np.exp(1j * sites @ k_start) / np.sqrt(n_sites)
wave_end = np.exp(1j * sites @ k_end) / np.sqrt(n_sites)
measured = 0
for factor, pattern in ((1, np.cos(sites @ q_test)), (1j, np.sin(sites @ q_test))):
    u = step * pattern[:, None] * polar
    slope_h = (hamiltonian(u) - hamiltonian(-u)) / (2 * step)
    measured += factor * (wave_end.conj() @ slope_h @ wave_start)
formula = 1j * polar @ (band_gradient(k_end) - band_gradient(k_start)) / (decay * bond)
assert abs(formula) > 0.1
assert abs(measured - formula) < 1e-5 * abs(formula)

cosine = np.cos(sites @ q_test)
u = step * cosine[:, None] * polar
restoring = -(forces(u) - forces(-u))[0] / (2 * step)
assert np.allclose(restoring, force_matrix(q_test) @ polar, rtol=1e-5, atol=1e-4)

# ---- randomly mixed masses: the compliance still contains no mass ----
big_phi = np.zeros((n_sites, 3, n_sites, 3))
for i in range(n_sites):
    for j, b in zip(neighbour[i], all_bonds / bond):
        big_phi[i, :, i, :] += spring * np.outer(b, b)
        big_phi[i, :, j, :] -= spring * np.outer(b, b)
big_phi = big_phi.reshape(3 * n_sites, 3 * n_sites)
push = (cosine[:, None] * polar).ravel()
uniform_answer = n_sites / 2 * polar @ np.linalg.solve(force_matrix(q_test), polar)
rng = np.random.default_rng(1)
mixed = np.repeat(rng.uniform(100, 300, n_sites), 3)
freq2, modes = np.linalg.eigh(big_phi / np.sqrt(np.outer(mixed, mixed)))
assert freq2[2] < 1e-9 * freq2[-1] < freq2[3]     # three free translations
mixed_answer = np.sum((modes[:, 3:].T @ (push / np.sqrt(mixed)))**2 / freq2[3:])
assert abs(mixed_answer / uniform_answer - 1) < 1e-8

# ---- density of states and Hopfield parameter by counting on a mesh ----
mesh = 110
phase = 2 * np.pi * (np.arange(mesh) + 0.5) / mesh
grid = np.stack(np.meshgrid(phase, phase, phase, indexing='ij'), -1).reshape(-1, 3)
bond_phase = grid @ half_int.T
mesh_energy = -2 * hopping * np.cos(bond_phase).sum(axis=1)
window = 0.2
shell = np.abs(mesh_energy - fermi) < window
dos_count = shell.mean() / (2 * window)
shell_gradient = 2 * hopping * np.sin(bond_phase[shell]) @ half
hopfield_count = (2 * dos_count * np.mean(np.sum(shell_gradient**2, axis=1))
                  / (decay * bond)**2)
filling = 2 * np.mean(mesh_energy < fermi)
del grid, bond_phase

# ---- lambda from the spectral function, phonons solved for each mass ----
n_main = 16
dos, pair_weight, element, phi = scattering_pairs(n_main, fermi)
hopfield = np.sum(pair_weight * np.sum(element**2, axis=1))
assert abs(dos_count / dos - 1) < 0.01       # finite window and mesh
assert abs(hopfield_count / hopfield - 1) < 0.02


def spectrum(mass):
    """Phonon energies (eV) and their weights in alpha2F."""
    scale = HBAR2_PER_U / mass
    squared, vectors = np.linalg.eigh(phi * scale)
    energy = np.sqrt(squared)
    projection = np.einsum('pav,pa->pv', vectors, element)**2
    coupling2 = scale / (2 * energy) * projection
    return energy.ravel(), (pair_weight[:, None] * coupling2).ravel()


def top_phonon(mass):
    q_x = np.array([2 * np.pi / lattice, 0, 0])
    return np.sqrt(np.linalg.eigvalsh(force_matrix(q_x))[-1] * HBAR2_PER_U / mass)


lambda_static = static_lambda(n_main, fermi)
results = {}
for mass in (light, heavy, 4 * light):
    energy, weight = spectrum(mass)
    lam = 2 * np.sum(weight / energy)
    mean_square = np.sum(weight * energy) / np.sum(weight / energy)
    stiffness = mean_square * mass / HBAR2_PER_U
    edges = np.linspace(0, 0.010, 201)
    assert energy.max() < edges[-1]
    binned, _ = np.histogram(energy, edges, weights=weight)
    lam_binned = 2 * np.sum(binned / ((edges[1:] + edges[:-1]) / 2))
    top = top_phonon(mass)
    inside = (energy > 0.4 * top) & (energy < 0.7 * top)
    height = weight[inside].sum() / (0.3 * top)
    results[mass] = dict(lam=lam, rms=np.sqrt(mean_square), stiffness=stiffness,
                         area=weight.sum(), height=height, top=top)
    assert abs(lam_binned / lambda_static - 1) < 5e-3     # finite bin width
    assert abs(lam / lambda_static - 1) < 1e-8
    assert abs(hopfield_count / stiffness / lam - 1) < 0.02   # mesh count
a, b, c = results[light], results[heavy], results[4 * light]
assert abs(c['area'] / a['area'] - 0.5) < 1e-6    # area falls as M^(-1/2)
assert abs(c['height'] / a['height'] - 1) < 1e-3  # height does not change
assert abs(c['rms'] / a['rms'] - 0.5) < 1e-6

# ---- mesh convergence and the neglected phonon energy ----
lambda_fine = static_lambda(22, fermi)
mesh_shift = lambda_fine / lambda_static - 1
assert abs(mesh_shift) < 0.01
energy_shift = static_lambda(n_main, fermi + a['top']) / lambda_static - 1
assert abs(energy_shift) < 0.01

# ---- quantum atom in a cage: harmonic cancellation, anharmonic failure ----
x = np.linspace(-0.04, 0.04, 161)
dx = x[1] - x[0]
difference = np.arange(161)[:, None] - np.arange(161)[None]
safe = np.where(difference == 0, 1, difference)
kinetic_shape = np.where(difference == 0, np.pi**2 / 3,
                         2.0 * (-1.0)**np.abs(difference) / safe**2) / dx**2
cage_stiffness = spring * np.sum((all_bonds[:, 0] / bond)**2)
harmonic = 0.5 * cage_stiffness * x**2
distance = np.linalg.norm(all_bonds[None] - x[:, None, None] * np.array([1, 0, 0]),
                          axis=-1)
depth = spring / (2 * morse_range**2)
morse = np.sum(depth * (1 - np.exp(-morse_range * (distance - bond)))**2, axis=1)


def compliance(mass, potential):
    """Static response 2 sum |<n|x|0>|^2/(En-E0), and rms zero-point motion."""
    h = HBAR2_PER_U / (2 * mass) * kinetic_shape + np.diag(potential)
    levels, states = np.linalg.eigh(h)
    x_n0 = states.T @ (x * states[:, 0])
    response = 2 * np.sum(x_n0[1:]**2 / (levels[1:] - levels[0]))
    return response, np.sqrt(np.sum(x**2 * states[:, 0]**2))


for mass in (light, heavy, 4 * light):
    assert abs(compliance(mass, harmonic)[0] * cage_stiffness - 1) < 1e-7
zero_point = compliance(light, harmonic)[1]
soft_light = compliance(light, morse)[0]
soft_heavy = compliance(heavy, morse)[0]
anharmonic_change = soft_light * cage_stiffness - 1
anharmonic_drift = soft_heavy / soft_light - 1
assert abs(anharmonic_drift) > 1e-6      # the mass no longer cancels

print("INPUTS (round values, rough regime of lead)")
print(f"lattice constant            {lattice:.3f} nm")
print(f"bond length d               {bond:.4f} nm")
print(f"spring constant K           {spring:.1f} eV/nm^2")
print(f"hopping t                   {hopping:.2f} eV")
print(f"hopping decay length        {decay:.3f} nm")
print(f"Fermi energy from site      {fermi:.2f} eV")
print(f"Fermi energy from band foot {fermi - band(np.zeros(3)):.2f} eV")
print(f"electrons per atom          {filling:.3f}")
print("ELECTRONIC AND ELASTIC QUANTITIES (no mass)")
print(f"N(0) per spin and atom      {dos:.5f} 1/eV")
print(f"N(0) by counting states     {dos_count:.5f} 1/eV")
print(f"<I^2>                       {hopfield / dos:.1f} eV^2/nm^2")
print(f"eta = N(0)<I^2>             {hopfield:.2f} eV/nm^2")
print(f"eta by counting states      {hopfield_count:.2f} eV/nm^2")
print(f"lambda, static form         {lambda_static:.6f}")
for mass in (light, heavy, 4 * light):
    r = results[mass]
    print(f"MASS {mass:.0f} u")
    print(f"  top phonon energy         {1e3 * r['top']:.4f} meV")
    print(f"  weighted rms phonon       {1e3 * r['rms']:.4f} meV")
    print(f"  M<w^2>                    {r['stiffness']:.4f} eV/nm^2")
    print(f"  area under alpha2F        {1e3 * r['area']:.4f} meV")
    print(f"  mean height of alpha2F    {r['height']:.4f} (0.4-0.7 of top)")
    print(f"  lambda from alpha2F       {r['lam']:.6f}")
print("CHECKS AND NEGLECTED EFFECTS")
print(f"plain average of M w^2      {cage_stiffness:.1f} eV/nm^2")
print(f"lambda with plain average   {hopfield / cage_stiffness:.4f}")
print(f"mixed/uniform compliance    {mixed_answer / uniform_answer:.8f}")
print(f"lambda on finer mesh        {lambda_fine:.6f}")
print(f"mesh shift of lambda        {100 * mesh_shift:.3f} %")
print(f"shift by phonon energy      {100 * energy_shift:.3f} %")
print(f"zero-point rms, 204 u       {zero_point:.5f} nm")
print(f"Morse exponent              {morse_range:.1f} 1/nm")
print(f"anharmonic compliance shift {100 * anharmonic_change:.4f} %")
print(f"its drift, 204 to 208 u     {100 * anharmonic_drift:.5f} %")
print("verified")
```

It prints:

```
INPUTS (round values, rough regime of lead)
lattice constant            0.495 nm
bond length d               0.3500 nm
spring constant K           50.0 eV/nm^2
hopping t                   0.80 eV
hopping decay length        0.080 nm
Fermi energy from site      -1.60 eV
Fermi energy from band foot 8.00 eV
electrons per atom          0.462
ELECTRONIC AND ELASTIC QUANTITIES (no mass)
N(0) per spin and atom      0.06924 1/eV
N(0) by counting states     0.06927 1/eV
<I^2>                       4432.3 eV^2/nm^2
eta = N(0)<I^2>             306.91 eV/nm^2
eta by counting states      306.72 eV/nm^2
lambda, static form         1.107187
MASS 204 u
  top phonon energy         9.0534 meV
  weighted rms phonon       7.5366 meV
  M<w^2>                    277.1951 eV/nm^2
  area under alpha2F        4.0998 meV
  mean height of alpha2F    0.1695 (0.4-0.7 of top)
  lambda from alpha2F       1.107187
MASS 208 u
  top phonon energy         8.9659 meV
  weighted rms phonon       7.4638 meV
  M<w^2>                    277.1951 eV/nm^2
  area under alpha2F        4.0602 meV
  mean height of alpha2F    0.1695 (0.4-0.7 of top)
  lambda from alpha2F       1.107187
MASS 816 u
  top phonon energy         4.5267 meV
  weighted rms phonon       3.7683 meV
  M<w^2>                    277.1951 eV/nm^2
  area under alpha2F        2.0499 meV
  mean height of alpha2F    0.1695 (0.4-0.7 of top)
  lambda from alpha2F       1.107187
CHECKS AND NEGLECTED EFFECTS
plain average of M w^2      200.0 eV/nm^2
lambda with plain average   1.5345
mixed/uniform compliance    1.00000000
lambda on finer mesh        1.107285
mesh shift of lambda        0.009 %
shift by phonon energy      0.230 %
zero-point rms, 204 u       0.00400 nm
Morse exponent              12.0 1/nm
anharmonic compliance shift -0.1457 %
its drift, 204 to 208 u     0.00140 %
verified
```
